# Azimuth and angular momentum as canonical variables of a precessing macrospin: test program

```python
"""
Result under test: for an angular momentum vector L of fixed length S with
brackets {L_i, L_j} = eps_ijk L_k, the azimuth phi of L and the component L_z
obey {phi, L_z} = 1, and Hamilton's equations in this pair are the torque law
dL/dt = mu x B, that is, macrospin precession.

Symbols: m = unit vector of the magnetic moment (antiparallel to L for
electrons), gamma = magnitude of the gyromagnetic ratio, S = Ms*V/gamma,
B = field along z, B_K = anisotropy field, B_x = in-plane field.
Uniaxial energy per moment (tesla): e = -B*m_z - B_K*m_z**2/2.
Precession then has d(phi_m)/dt = gamma*(B + B_K*m_z).
Example: round free layer, rough values typical of a CoFeB/MgO junction.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.special import j0, j1, jn_zeros

# ---------- brackets from positions and momenta of two particles ----------
pos = sp.symbols("x1 y1 z1 x2 y2 z2", real=True)
mom = sp.symbols("px1 py1 pz1 px2 py2 pz2", real=True)


def bracket(f, g, coords, momenta):
    return sum(sp.diff(f, q) * sp.diff(g, p) - sp.diff(f, p) * sp.diff(g, q)
               for q, p in zip(coords, momenta))


L = sp.zeros(3, 1)
for k in (0, 3):
    L += sp.Matrix(pos[k:k + 3]).cross(sp.Matrix(mom[k:k + 3]))
L_squared = L.dot(L)
for i in range(3):
    assert sp.expand(bracket(L_squared, L[i], pos, mom)) == 0
    for j in range(3):
        expected = sum(sp.LeviCivita(i, j, k) * L[k] for k in range(3))
        assert sp.expand(bracket(L[i], L[j], pos, mom) - expected) == 0

# azimuth of the total angular momentum, bracket evaluated in exact rationals
azimuth = sp.atan2(L[1], L[0])
point = dict(zip(pos + mom, [2, 3, -5, 7, 1, 4, 3, -2, 6, 5, 8, -1]))
azimuth_bracket = sp.simplify(bracket(azimuth, L[2], pos, mom).subs(point))
assert azimuth_bracket == 1

# ---------- the canonical pair gives back all component brackets ----------
phi_s, lz_s = sp.symbols("phi L_z", real=True)
S_s = sp.symbols("S", positive=True)
rho_s = sp.sqrt(S_s**2 - lz_s**2)
comp = [rho_s * sp.cos(phi_s), rho_s * sp.sin(phi_s), lz_s]
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    diff = bracket(comp[i], comp[j], [phi_s], [lz_s]) - comp[k]
    assert sp.simplify(diff) == 0


# ---------- quantum spin in a coherent state against the classical rate ----
def quantum_rate_ratio(spin, theta=0.7, phi=0.4):
    """Initial azimuthal rate over the classical rate, hbar = 1.

    H = -Jz^2/(2*spin) does not keep the state coherent, so the ratio holds
    only at the first instant and changes later.
    """
    mz = np.arange(spin, -spin - 1, -1.0)
    jz = np.diag(mz).astype(complex)
    jp = np.diag(np.sqrt(spin * (spin + 1) - mz[1:] * (mz[1:] + 1)), 1)
    jy = (jp - jp.T) / 2j
    top = np.zeros(len(mz), complex)
    top[0] = 1
    state = expm(-1j * phi * jz) @ expm(-1j * theta * jy) @ top
    ham = -jz @ jz / (2 * spin)
    rate = np.vdot(state, 1j * (ham @ jp - jp @ ham) @ state)
    return (rate / np.vdot(state, jp @ state)).imag / (-np.cos(theta))


quantum_ratios = {s: quantum_rate_ratio(s) for s in (5, 20)}
for s, ratio in quantum_ratios.items():
    assert abs(ratio - (1 - 1 / (2 * s))) < 1e-9

# ---------- example inputs (rough typical values, SI) ----------
Ms = 1.0e6            # A/m
diameter = 40e-9      # m
thickness = 1.5e-9    # m
K_interface = 1.0e-3  # J/m^2
A_exchange = 15e-12   # J/m
alpha = 0.01
temperature = 300.0   # K
B = 0.100             # T
B_x = 0.020           # T
theta0 = np.radians(30)
gamma_SI = const.physical_constants["electron gyromag. ratio"][0]
g_free = abs(const.physical_constants["electron g factor"][0])
gamma = gamma_SI * 1e-9   # rad/(ns T)
radius = diameter / 2
volume = np.pi * radius**2 * thickness
moment = Ms * volume
S = moment / gamma_SI

# ---------- demagnetizing factor of the disc from its surface charges ------
# local factor, averaged over thickness, from solid angles of the two faces
aspect = thickness / radius
nodes, weights = np.polynomial.legendre.leggauss(300)
r = (nodes + 1) / 2
w = weights / 2
psi = (np.arange(2000) + 0.5) * np.pi / 2000
rim = (-r[:, None] * np.cos(psi)
       + np.sqrt(1 - (r[:, None] * np.sin(psi))**2))
N_local = 1 - np.mean((np.sqrt(aspect**2 + rim**2) - rim) / aspect, axis=1)
q = np.concatenate(([0.0], jn_zeros(1, 15)))
modes = np.array([j0(qn * r) / j0(qn) for qn in q])
N_modes = 2 * (modes * (w * r * N_local)) @ modes.T
N_z = N_modes[0, 0]
N_x = (1 - N_z) / 2
# independent road: Fourier-Bessel integral for the same matrix elements
x = (np.arange(300000) + 0.5) * 0.01
for n in (0, 1):
    integrand = j1(x)**2 * (1 - np.exp(-x * aspect)) / (x**2 - q[n]**2)
    assert abs(2 * integrand.sum() * 0.01 / aspect - N_modes[0, n]) < 2e-4

B_interface = 2 * K_interface / (Ms * thickness)
B_demag = const.mu_0 * Ms * (N_z - N_x)
B_K = B_interface - B_demag
assert B_K > 0


# ---------- torque law for L against the canonical equations ----------
def torque_path(m_start, times, bx=0.0, b_hard=0.0):
    """Integrate dL/dt = mu x B for the direction of L; return m = -L/S."""
    def rhs(t, l):
        m = -l
        field = np.array([bx, -b_hard * m[1], B + B_K * m[2]])
        return gamma * np.cross(m, field)
    sol = solve_ivp(rhs, (0, times[-1]), -np.asarray(m_start), t_eval=times,
                    method="DOP853", rtol=1e-10, atol=1e-12)
    return -sol.y


def canonical_path(phi, mz, times, bx, b_hard):
    """Integrate the canonical equations with numerical energy slopes."""
    def energy(p, c):
        s = np.sqrt(1 - c * c)
        return (-B * c - B_K * c * c / 2 - bx * s * np.cos(p)
                + b_hard * (s * np.sin(p))**2 / 2)

    def rhs(t, y):
        p, c = y
        h = 1e-5
        slope_c = (energy(p, c + h) - energy(p, c - h)) / (2 * h)
        slope_p = (energy(p + h, c) - energy(p - h, c)) / (2 * h)
        return [-gamma * slope_c, gamma * slope_p]
    return solve_ivp(rhs, (0, times[-1]), [phi, mz], t_eval=times,
                     method="DOP853", rtol=1e-9, atol=1e-11).y


def unit(theta, phi):
    return np.array([np.sin(theta) * np.cos(phi),
                     np.sin(theta) * np.sin(phi), np.cos(theta)])


t_test = np.linspace(0, 0.4, 200)
m_vec = torque_path(unit(theta0, 0.5), t_test, B_x, 0.05)
p_can, c_can = canonical_path(0.5, np.cos(theta0), t_test, B_x, 0.05)
m_can = np.array([np.sqrt(1 - c_can**2) * np.cos(p_can),
                  np.sqrt(1 - c_can**2) * np.sin(p_can), c_can])
path_difference = np.max(np.abs(m_vec - m_can))
assert np.ptp(c_can) > 0.01          # m_z really moves in this test
assert path_difference < 1e-6

# ---------- precession frequency from trajectories and from the formula ----
frequencies = {}
for degrees in (10, 30, 60):
    th = np.radians(degrees)
    path = torque_path(unit(th, 0), t_test)
    angle = np.unwrap(np.arctan2(path[1], path[0]))
    measured = (angle[-1] - angle[0]) / (2 * np.pi * t_test[-1])
    formula = gamma * (B + B_K * np.cos(th)) / (2 * np.pi)
    assert abs(measured / formula - 1) < 1e-6
    assert np.ptp(path[2]) < 1e-8
    frequencies[degrees] = measured
B_total = B + B_K * np.cos(theta0)
omega = gamma * B_total
period = 2 * np.pi / omega


# ---------- swing of m_z in an in-plane field ----------
def swing(bx):
    times = np.linspace(0, 1.3 * period, 6000)
    return np.ptp(torque_path(unit(theta0, np.pi / 2), times, bx)[2])


def swing_first_order(bx):
    return 2 * bx * np.sin(theta0) / B_total


assert abs(swing(B_x / 10) / swing_first_order(B_x / 10) - 1) < 5e-4
swing_full = swing(B_x)
# the remaining difference is of second relative order in the in-plane field
assert abs(swing_full / swing_first_order(B_x) - 1) < 0.03
start = torque_path(unit(theta0, np.pi / 2), np.array([0, 1e-5]), B_x)
mz_rate = (start[2, 1] - start[2, 0]) / 1e-5
assert abs(mz_rate / (gamma * B_x * np.sin(theta0)) - 1) < 1e-3

# ---------- neglected: Gilbert damping, solved from its implicit form ------
m0 = unit(theta0, 0.3)
cross_m = np.array([[0, -m0[2], m0[1]], [m0[2], 0, -m0[0]],
                    [-m0[1], m0[0], 0]])
axial = np.array([0, 0, B_total])
m_dot = np.linalg.solve(np.eye(3) - alpha * cross_m,
                        -gamma * np.cross(m0, axial))
theta_dot = -m_dot[2] / np.sin(theta0)
phi_dot = (m0[0] * m_dot[1] - m0[1] * m_dot[0]) / np.sin(theta0)**2
assert abs(theta_dot / (-alpha * omega * np.sin(theta0)
                        / (1 + alpha**2)) - 1) < 1e-9
assert abs(phi_dot / (omega / (1 + alpha**2)) - 1) < 1e-9
cone_loss = np.degrees(-theta_dot * 2 * np.pi / phi_dot)

# ---------- neglected: temperature ----------
kT = const.k * temperature
th = (np.arange(20000) + 0.5) * (np.pi / 2) / 20000
c = np.cos(th)
boltz = np.sin(th) * np.exp(moment * (B * (c - 1)
                                      + B_K * (c * c - 1) / 2) / kT)
tilt_rms = np.sqrt(np.sum(boltz * th**2) / np.sum(boltz))
tilt_estimate = np.sqrt(2 * kT / (moment * (B + B_K)))
# the estimate keeps only the quadratic part of the energy well
assert abs(tilt_rms / tilt_estimate - 1) < 0.05
barrier = moment * B_K / 2 / kT

# ---------- neglected: non-uniform magnetization ----------
# The shift below includes only the static part of the uneven dipole field.
# The dynamic part acts in the same direction and more than doubles it, to
# about -10 mT (3 % of B + B_K) for small cone angles.
exchange_scale = 2 * A_exchange / (Ms * radius**2)


def mode_shift(count):
    matrix = (np.diag(exchange_scale * q[:count]**2)
              - const.mu_0 * Ms * N_modes[:count, :count])
    return np.linalg.eigvalsh(matrix)[0] + const.mu_0 * Ms * N_z


shift = mode_shift(16)
assert shift < 0 and abs(mode_shift(8) / shift - 1) < 0.05
# first zero of the slope of J1: lowest non-uniform exchange mode of a disc
q_edge = float(sp.nsolve(sp.diff(sp.besselj(1, sp.Symbol("u")),
                                 sp.Symbol("u")), 1.8))
gap_GHz = gamma * exchange_scale * q_edge**2 / (2 * np.pi)

# ---------- output ----------
print("SYMBOLIC AND QUANTUM CHECKS")
print(f"bracket of azimuth and L_z: {azimuth_bracket}")
for s, ratio in quantum_ratios.items():
    print(f"initial quantum/classical rate, spin {s} hbar: {ratio:.4f}")
print(f"largest path difference, torque vs canonical: {path_difference:.1e}")
print("INPUTS (rough typical values)")
print(f"saturation magnetization: {Ms/1e3:.0f} kA/m")
print(f"diameter: {diameter*1e9:.0f} nm")
print(f"thickness: {thickness*1e9:.1f} nm")
print(f"interface anisotropy: {K_interface*1e3:.1f} mJ/m^2")
print(f"exchange stiffness: {A_exchange*1e12:.0f} pJ/m")
print(f"damping constant: {alpha:.2f}")
print(f"temperature: {temperature:.0f} K")
print(f"field along z: {B*1e3:.0f} mT")
print(f"in-plane field: {B_x*1e3:.0f} mT")
print(f"gamma/(2 pi): {gamma/(2*np.pi):.3f} GHz/T")
print("MACROSPIN")
print(f"volume: {volume*1e27:.0f} nm^3")
print(f"magnetic moment: {moment:.3e} A m^2")
print(f"angular momentum S: {S:.3e} J s")
print(f"S/hbar: {S/const.hbar:.3e}")
print(f"demagnetizing factor N_z: {N_z:.4f}")
print(f"demagnetizing factor N_x: {N_x:.4f}")
print(f"interface anisotropy field: {B_interface*1e3:.0f} mT")
print(f"demagnetizing part: {B_demag*1e3:.0f} mT")
print(f"net anisotropy field B_K: {B_K*1e3:.0f} mT")
print("PRECESSION")
for degrees, f in frequencies.items():
    print(f"frequency at cone angle {degrees} deg: {f:.2f} GHz")
print(f"B + B_K cos(theta) at 30 deg: {B_total*1e3:.0f} mT")
print(f"period at 30 deg: {period*1e3:.1f} ps")
print("WITH IN-PLANE FIELD, start at 30 deg, azimuth 90 deg")
print(f"initial rate of m_z: {mz_rate:.3f} per ns")
print(f"swing of m_z, integrated: {swing_full:.4f}")
print(f"swing of m_z, first order: {swing_first_order(B_x):.4f}")
print("NEGLECTED EFFECTS")
print(f"cone angle lost per turn by damping: {cone_loss:.2f} deg")
print(f"relative slowing by damping: {1-phi_dot/omega:.1e}")
print(f"rms thermal tilt: {np.degrees(tilt_rms):.1f} deg")
print(f"zero-field barrier over kT: {barrier:.0f}")
print(f"exchange gap to first non-uniform mode: {gap_GHz:.1f} GHz")
print(f"uneven demagnetizing field, shift from static part only: {shift*1e3:.2f} mT")
print(f"that shift over B + B_K: {100*shift/(B+B_K):.2f} %")
print(f"finite-spin correction to initial rate, hbar/(2S): {const.hbar/(2*S):.1e}")
print(f"frequency change if g = 2.1: {100*(2.1/g_free-1):.1f} %")
print("success")
```

Printed output:

```
SYMBOLIC AND QUANTUM CHECKS
bracket of azimuth and L_z: 1
initial quantum/classical rate, spin 5 hbar: 0.9000
initial quantum/classical rate, spin 20 hbar: 0.9750
largest path difference, torque vs canonical: 5.0e-09
INPUTS (rough typical values)
saturation magnetization: 1000 kA/m
diameter: 40 nm
thickness: 1.5 nm
interface anisotropy: 1.0 mJ/m^2
exchange stiffness: 15 pJ/m
damping constant: 0.01
temperature: 300 K
field along z: 100 mT
in-plane field: 20 mT
gamma/(2 pi): 28.025 GHz/T
MACROSPIN
volume: 1885 nm^3
magnetic moment: 1.885e-18 A m^2
angular momentum S: 1.070e-29 J s
S/hbar: 1.015e+05
demagnetizing factor N_z: 0.9004
demagnetizing factor N_x: 0.0498
interface anisotropy field: 1333 mT
demagnetizing part: 1069 mT
net anisotropy field B_K: 264 mT
PRECESSION
frequency at cone angle 10 deg: 10.10 GHz
frequency at cone angle 30 deg: 9.22 GHz
frequency at cone angle 60 deg: 6.51 GHz
B + B_K cos(theta) at 30 deg: 329 mT
period at 30 deg: 108.5 ps
WITH IN-PLANE FIELD, start at 30 deg, azimuth 90 deg
initial rate of m_z: 1.761 per ns
swing of m_z, integrated: 0.0613
swing of m_z, first order: 0.0608
NEGLECTED EFFECTS
cone angle lost per turn by damping: 1.80 deg
relative slowing by damping: 1.0e-04
rms thermal tilt: 6.3 deg
zero-field barrier over kT: 60
exchange gap to first non-uniform mode: 7.1 GHz
uneven demagnetizing field, shift from static part only: -4.59 mT
that shift over B + B_K: -1.26 %
finite-spin correction to initial rate, hbar/(2S): 4.9e-06
frequency change if g = 2.1: 4.9 %
success
```
